# Level probabilities of two independent traps with equal current steps: test program

```python
# Result under test: two independent traps with equal current steps obey
#   D = P1^2 - 4 P0 P2 = (p - q)^2 >= 0, with equality only for p = q.
# p, q: mean occupations of traps A, B; P0, P1, P2: probabilities of 0, 1, 2
# filled traps; tau_c, tau_e: mean capture and emission times;
# c: covariance of the two occupations; U: extra energy when both are filled.
# Times in ms, energies in eV, lengths in nm, currents in nA.
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.special import j0
from scipy.stats import norm

rng = np.random.default_rng(12345)
T_K = 300.0
kT = const.k * T_K / const.e


def rate_matrix(tc, te, U=0.0):
    """Rows: initial state; order (0,0), (1,0), (0,1), (1,1)."""
    boost = np.exp(U / kT)   # emission-rate factor when the other trap is filled
    Q = np.zeros((4, 4))
    Q[0, 1] = Q[2, 3] = 1 / tc[0]
    Q[0, 2] = Q[1, 3] = 1 / tc[1]
    Q[1, 0] = 1 / te[0]
    Q[2, 0] = 1 / te[1]
    Q[3, 2] = boost / te[0]
    Q[3, 1] = boost / te[1]
    return Q - np.diag(Q.sum(axis=1))


def stationary(Q):
    A = np.vstack([Q.T, np.ones(4)])
    return np.linalg.lstsq(A, np.array([0, 0, 0, 0, 1.0]), rcond=None)[0]


def levels(w):
    return np.array([w[0], w[1] + w[2], w[3]])


def disc(P):
    return P[1]**2 - 4 * P[0] * P[2]


# Arbitrary joint distribution: covariance identity, by symbolic algebra
wA, wB, wAB, ps, qs = sp.symbols("wA wB wAB p q")
w0 = 1 - wA - wB - wAB
pj, qj = wA + wAB, wB + wAB
cov = wAB - pj * qj
assert sp.expand((wA + wB)**2 - 4*w0*wAB - (pj - qj)**2 + 4*cov) == 0
# Steps of opposite sign: the middle level holds both empty and both filled
middle = (1 - ps)*(1 - qs) + ps*qs
outer = ps*(1 - qs) * qs*(1 - ps)
assert sp.expand(middle**2 - 4*outer - (ps + qs - 1)**2) == 0

# Independent traps with random rates: rate matrix against (p - q)^2
for _ in range(200):
    tc_r, te_r = np.exp(rng.uniform(-2, 2, (2, 2)))
    occ = te_r / (tc_r + te_r)
    D_r = disc(levels(stationary(rate_matrix(tc_r, te_r))))
    assert abs(D_r - (occ[0] - occ[1])**2) < 1e-11
# Equal occupations but different rates give equality
tc_eq, te_eq = np.array([20.0, 10.0]), np.array([10.0, 5.0])
D_equal = disc(levels(stationary(rate_matrix(tc_eq, te_eq))))
assert abs(D_equal) < 1e-12
# Certain occupations: equality for equal ones, strict inequality otherwise
for a in (0, 1):
    for b in (0, 1):
        P_end = np.bincount([a + b], minlength=3)
        assert (disc(P_end) == 0) == (a == b)

# Worked example
tc, te = np.array([20.0, 5.0]), np.array([10.0, 15.0])
p, q = te / (tc + te)
Q = rate_matrix(tc, te)
w = stationary(Q)
P = levels(w)
D = disc(P)
ratio = P[1]**2 / (4 * P[0] * P[2])
m = P[1] + 2 * P[2]
recovered = (m + np.array([-1, 1]) * np.sqrt(D)) / 2
roots = np.roots(P[::-1])                 # zeros of P0 + P1 z + P2 z^2
assert np.allclose(np.sort(1 / (1 - roots)), recovered, atol=1e-10)
assert np.allclose(recovered, np.sort([p, q]), atol=1e-10)

# Equilibrium form and interaction
E = kT * np.log(tc / te)                  # effective levels from Fermi level
Delta = E[0] - E[1]
assert abs(ratio - np.cosh(Delta / (2*kT))**2) < 1e-10
for U in (-0.05, -0.01, 0.02):
    PU = levels(stationary(rate_matrix(tc, te, U)))
    RU = PU[1]**2 / (4 * PU[0] * PU[2])
    assert abs(RU / (ratio * np.exp(U / kT)) - 1) < 1e-9
U_star = -2 * kT * np.log(np.cosh(Delta / (2*kT)))
assert disc(levels(stationary(rate_matrix(tc, te, U_star - 1e-3)))) < 0
assert disc(levels(stationary(rate_matrix(tc, te, U_star + 1e-3)))) > 0

# Coulomb repulsion in a silicon / oxide / metal-gate stack
eps_ox, eps_si, t_ox, depth, sep = 3.9, 11.7, 3.0, 1.0, 15.0
coul = const.e / (4 * np.pi * const.epsilon_0) * 1e9   # eV nm, in vacuum


def repulsion(r, sheet, nodes=800):
    """Solve the boundary conditions for each wave number k, then sum.
    sheet: screening strength of the inversion layer in 1/nm."""
    x, wt = np.polynomial.legendre.leggauss(nodes)
    k, wt = 12.5 * (x + 1), 12.5 * wt
    resp = eps_si * k + sheet
    M = np.empty((nodes, 2, 2))
    rhs = np.empty((nodes, 2, 1))
    M[:, 0, 0], M[:, 0, 1] = np.exp(-k * t_ox), 1.0
    rhs[:, 0, 0] = -np.exp(-k * (t_ox - depth))
    M[:, 1, 0] = -eps_ox * k - resp
    M[:, 1, 1] = (eps_ox * k - resp) * np.exp(-k * t_ox)
    rhs[:, 1, 0] = (resp - eps_ox * k) * np.exp(-k * depth)
    # divide the second row by its scale to keep the system well conditioned
    scale = eps_ox * k + resp
    M[:, 1, :] /= scale[:, None]
    rhs[:, 1, 0] /= scale
    AB = np.linalg.solve(M, rhs)[:, :, 0]
    g = AB[:, 0]*np.exp(-k*depth) + AB[:, 1]*np.exp(-k*(t_ox - depth))
    return coul / eps_ox * (1 / r + np.sum(wt * j0(k * r) * g))


def image_sum(r, beta, n_max=20000):
    """beta: image strength at the silicon side; the gate has -1."""
    n = np.arange(-n_max, n_max + 1)
    same = (-beta)**np.abs(n) / np.hypot(r, 2 * n * t_ox)
    j = np.arange(0, n_max + 1)
    below = beta * (-beta)**j / np.hypot(r, 2*depth + 2*j*t_ox)
    i = np.arange(1, n_max + 1)
    above = -(-beta)**(i - 1) / np.hypot(r, 2*depth - 2*i*t_ox)
    return coul / eps_ox * (same.sum() + below.sum() + above.sum())


beta_si = (eps_ox - eps_si) / (eps_ox + eps_si)
for r in (3.0, sep):
    assert abs(repulsion(r, 0.0) - image_sum(r, beta_si)) < 1e-8
    assert abs(repulsion(r, 1e10) - image_sum(r, -1.0)) < 1e-8
n_inv = 0.05                              # electrons per nm^2
mass, valleys = 0.19, 2
dos = valleys * mass * const.m_e / (np.pi * const.hbar**2)
dos *= const.e * 1e-18                    # 1/(eV nm^2), both spins
dn_dmu = dos * (1 - np.exp(-n_inv / (dos * kT)))
sheet = 4 * np.pi * coul * dn_dmu
U_bare, U_screen = repulsion(sep, 0.0), repulsion(sep, sheet)
quad_shift = max(abs(repulsion(sep, s, 1200) - repulsion(sep, s))
                 for s in (0.0, sheet))
assert quad_shift < 1e-9 and 0 < U_screen < U_bare
D_bare = disc(levels(stationary(rate_matrix(tc, te, U_bare))))
D_screen = disc(levels(stationary(rate_matrix(tc, te, U_screen))))
assert D_bare > D

# Scatter of D estimated from a finite record
T_rec, dt, n_rec = 10000.0, 0.5, 1000


def scatter_formula(tc, te):
    a, b = te / (tc + te)
    tA, tB = 1 / (1 / tc + 1 / te)
    vA, vB = a * (1 - a), b * (1 - b)
    tAB = 1 / (1 / tA + 1 / tB)
    return np.sqrt(2 / T_rec * (4*(a - b)**2*(vA*tA + vB*tB)
                                + 16*vA*vB*tAB))


def simulated_D(tc, te):
    occ = (te / (tc + te))[:, None]
    decay = np.exp(-dt * (1 / tc + 1 / te))[:, None]
    n = rng.random((2, n_rec)) < occ
    steps = int(T_rec / dt)
    one, two = np.zeros(n_rec), np.zeros(n_rec)
    for _ in range(steps):
        one += n[0] ^ n[1]
        two += n[0] & n[1]
        n = rng.random((2, n_rec)) < occ + (n - occ) * decay
    P1, P2 = one / steps, two / steps
    return P1**2 - 4 * (1 - P1 - P2) * P2


sd = scatter_formula(tc, te)
f = 2 * m * np.array([0, 1, 1, 2]) - 4 * np.array([0, 0, 0, 1])
f = f - w @ f
g = np.linalg.solve(np.outer(np.ones(4), w) - Q, f)
assert abs(np.sqrt(2 / T_rec * (w @ (f * g))) / sd - 1) < 1e-9
sim = simulated_D(tc, te)
sim_eq = simulated_D(tc_eq, te_eq)
sd_eq = scatter_formula(tc_eq, te_eq)
# 1000 records fix a standard deviation to about 2 percent (one sigma)
assert abs(sim.std() / sd - 1) < 0.10
assert abs(sim_eq.std() / sd_eq - 1) < 0.10
false_frac = np.mean(sim_eq < 0)
assert 0.4 < false_frac < 0.6

# Unequal steps and amplifier noise: levels misread by fixed thresholds
stepA, stepB, noise = 20.0, 22.0, 4.0
drop = np.array([0, stepA, stepB, stepA + stepB])
cuts = (stepA + stepB) * np.array([0.25, 0.75])
below_cut = norm.cdf((cuts[:, None] - drop) / noise) @ w
P_read = np.array([below_cut[0], below_cut[1] - below_cut[0],
                   1 - below_cut[1]])
D_read = disc(P_read)
state = rng.choice(4, size=1000000, p=w / w.sum())
reading = np.digitize(drop[state] + noise*rng.normal(size=state.size), cuts)
P_sample = np.bincount(reading, minlength=3) / state.size
assert abs(disc(P_sample) - D_read) < 0.006   # about six sampling sigmas

# Slow common drift of both trap levels
drift = 0.005
x, wt = np.polynomial.hermite_e.hermegauss(40)
wt = wt / wt.sum()
pd, qd = (1 / (1 + np.exp((e + drift * x) / kT)) for e in E)
P_drift = np.array([wt @ ((1-pd)*(1-qd)), wt @ (pd*(1-qd) + qd*(1-pd)),
                    wt @ (pd*qd)])
D_drift = disc(P_drift)
c_drift = wt @ (pd * qd) - (wt @ pd) * (wt @ qd)
c_small = p * (1 - p) * q * (1 - q) * (drift / kT)**2
assert abs(c_small / c_drift - 1) < 0.03
# The same drift makes equal traps violate the bound
P_same = np.array([wt @ (1-pd)**2, wt @ (2*pd*(1-pd)), wt @ pd**2])
D_same = disc(P_same)
assert D_same < 0

print(f"temperature = {T_K:.0f} K, kT = {kT:.5f} eV")
print(f"trap A: capture {tc[0]:.0f} ms, emission {te[0]:.0f} ms")
print(f"trap B: capture {tc[1]:.0f} ms, emission {te[1]:.0f} ms")
print(f"occupations p = {p:.5f}, q = {q:.5f}")
print(f"P0 = {P[0]:.5f}, P1 = {P[1]:.5f}, P2 = {P[2]:.5f}")
print(f"P1^2 = {P[1]**2:.5f}, 4 P0 P2 = {4*P[0]*P[2]:.5f}")
print(f"D = {D:.5f}, (p-q)^2 = {(p-q)**2:.5f}")
print(f"mean number filled m = {m:.5f}, sqrt(D) = {np.sqrt(D):.5f}")
print(f"recovered occupations = {recovered[0]:.5f}, {recovered[1]:.5f}")
print(f"ratio P1^2/(4 P0 P2) = {ratio:.5f}")
print(f"effective levels from Fermi level: A {E[0]:.5f}, B {E[1]:.5f} eV")
print(f"level difference Delta = {Delta:.5f} eV")
print(f"attraction needed to break the bound U* = {U_star:.5f} eV")
print(f"equal-occupation pair: capture {tc_eq[0]:.0f}, {tc_eq[1]:.0f} ms")
print(f"equal-occupation pair: emission {te_eq[0]:.0f}, {te_eq[1]:.0f} ms")
print(f"equal-occupation pair: |D| below 1e-12: {abs(D_equal) < 1e-12}")
print(f"oxide {t_ox:.1f} nm, depth {depth:.1f} nm, separation {sep:.1f} nm")
print(f"relative permittivities: oxide {eps_ox}, silicon {eps_si}")
print(f"inversion density = {n_inv*1e14:.1e} cm^-2")
print(f"subband mass = {mass} electron masses, valleys = {valleys}")
print(f"sheet screening strength = {sheet:.2f} nm^-1")
print(f"repulsion without channel electrons = {U_bare:.3e} eV")
print(f"repulsion with screening channel = {U_screen:.3e} eV")
print(f"largest quadrature shift = {quad_shift:.1e} eV")
print(f"D shift, no channel electrons = {D_bare-D:+.2e}")
print(f"D shift, screening channel = {D_screen-D:+.2e}")
print(f"record length = {T_rec/1000:.0f} s, sampling step = {dt} ms")
print(f"simulated records per pair = {n_rec}")
print(f"scatter of D: formula {sd:.4f}, simulated {sim.std():.4f}")
print(f"equal pair scatter: formula {sd_eq:.4f}, sim. {sim_eq.std():.4f}")
print(f"equal pair: fraction of records with D < 0 = {false_frac:.3f}")
print(f"steps A {stepA:.0f} nA, B {stepB:.0f} nA, rms noise {noise:.0f} nA")
print(f"reading thresholds = {cuts[0]:.1f}, {cuts[1]:.1f} nA")
print(f"D as read = {D_read:.5f}, shift = {D_read-D:+.5f}")
print(f"common rms level drift = {drift:.3f} eV")
print(f"drift covariance: full {c_drift:.6f}, small-drift {c_small:.6f}")
print(f"D with drift = {D_drift:.5f}, shift = {D_drift-D:+.5f}")
print(f"two traps like A with the same drift: D = {D_same:.5f}")
print("all assertions hold")
```

Output:

```
temperature = 300 K, kT = 0.02585 eV
trap A: capture 20 ms, emission 10 ms
trap B: capture 5 ms, emission 15 ms
occupations p = 0.33333, q = 0.75000
P0 = 0.16667, P1 = 0.58333, P2 = 0.25000
P1^2 = 0.34028, 4 P0 P2 = 0.16667
D = 0.17361, (p-q)^2 = 0.17361
mean number filled m = 1.08333, sqrt(D) = 0.41667
recovered occupations = 0.33333, 0.75000
ratio P1^2/(4 P0 P2) = 2.04167
effective levels from Fermi level: A 0.01792, B -0.02840 eV
level difference Delta = 0.04632 eV
attraction needed to break the bound U* = -0.01845 eV
equal-occupation pair: capture 20, 10 ms
equal-occupation pair: emission 10, 5 ms
equal-occupation pair: |D| below 1e-12: True
oxide 3.0 nm, depth 1.0 nm, separation 15.0 nm
relative permittivities: oxide 3.9, silicon 11.7
inversion density = 5.0e+12 cm^-2
subband mass = 0.19 electron masses, valleys = 2
sheet screening strength = 20.23 nm^-1
repulsion without channel electrons = 1.145e-03 eV
repulsion with screening channel = 1.043e-05 eV
largest quadrature shift = 2.6e-13 eV
D shift, no channel electrons = +1.12e-02
D shift, screening channel = +1.02e-04
record length = 10 s, sampling step = 0.5 ms
simulated records per pair = 1000
scatter of D: formula 0.0250, simulated 0.0249
equal pair scatter: formula 0.0187, sim. 0.0185
equal pair: fraction of records with D < 0 = 0.472
steps A 20 nA, B 22 nA, rms noise 4 nA
reading thresholds = 10.5, 31.5 nA
D as read = 0.16504, shift = -0.00857
common rms level drift = 0.005 eV
drift covariance: full 0.001541, small-drift 0.001559
D with drift = 0.16488, shift = -0.00873
two traps like A with the same drift: D = -0.00731
all assertions hold
```
